# Why the assumed silicon affinity shifts effective work functions but not thresholds: test program

```python
# RESULT UNDER TEST: capacitance data fix only B = phi - chi, so a change of the
# assumed silicon affinity chi moves every extracted effective work function phi
# by the same amount, while thresholds predicted with that same chi do not move.
# Symbols: phi = effective work function (eV), chi = electron affinity (eV),
# gap = silicon band gap (eV), dop = donors minus acceptors (nm^-3),
# eot = equivalent oxide thickness (nm), qf = charge sheet at the silicon
# surface (elementary charges per nm^2), u = local vacuum level (eV) measured
# from the silicon Fermi level. Capacitance is in e/(V nm^2) internally.
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq, least_squares
from scipy.special import ai_zeros

T0 = 300.0
KB = sc.k / sc.e
KT = KB * T0
EPS0 = sc.epsilon_0 / sc.e * 1e-9          # e/(V nm)
EPS_SI, EPS_OX = 11.7 * EPS0, 3.9 * EPS0
CM3, CM2 = 1e-21, 1e-14                    # cm^-3 -> nm^-3, cm^-2 -> nm^-2
NC, NV, GAP = 2.8e19 * CM3, 2.6e19 * CM3, 1.12
TO_UF = sc.e * 1e14 * 1e6                  # e/(V nm^2) -> uF/cm^2

# Grid in silicon, fine at the surface
M = 400
s = np.linspace(0, 1, M)
X = 400.0 * np.expm1(5 * s) / np.expm1(5)
H = np.diff(X)
CELL = np.zeros(M)
CELL[:-1] += H / 2
CELL[1:] += H / 2


def bulk_work_function(chi, gap, dop, temp=T0):
    kt, scale = KB * temp, (temp / T0) ** 1.5
    if dop < 0:
        return chi + gap - kt * np.log(NV * scale / -dop)
    return chi + kt * np.log(NC * scale / dop)


def solve_stack(vg, phi, chi, gap, dop, eot, qf):
    """Newton solution of Poisson's equation; returns surface Ec and dQ/dV."""
    cox = EPS_OX / eot
    u = np.full(M, bulk_work_function(chi, gap, dop))
    u_gate = phi - vg
    ab = np.zeros((3, M))
    for _ in range(400):
        n = NC * np.exp(-(u - chi) / KT)
        p = NV * np.exp((u - chi - gap) / KT)
        flux = EPS_SI * np.diff(u) / H
        res = np.zeros(M)
        res[:-1] = flux - (p - n + dop)[:-1] * CELL[:-1]
        res[1:-1] -= flux[:-1]
        res[0] -= cox * (u[0] - u_gate) + qf
        diag = -(n + p) / KT * CELL
        diag[:-1] -= EPS_SI / H
        diag[1:] -= EPS_SI / H
        diag[0] -= cox
        diag[-1] = 1.0
        ab[0, 1:] = EPS_SI / H
        ab[1] = diag
        ab[2, :-1] = EPS_SI / H
        ab[2, M - 2] = 0.0
        step = np.clip(solve_banded((1, 1), ab, -res), -0.1, 0.1)
        u = u + step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson solver did not converge")
    rhs = np.zeros(M)
    rhs[0] = cox
    response = solve_banded((1, 1), ab, rhs)
    return u[0] - chi, cox * (1 + response[0])


def capacitance(vg, *stack):
    return solve_stack(vg, *stack)[1]


def flatband_capacitance(dop, eot):
    debye = np.sqrt(EPS_SI * KT / abs(dop))
    return 1 / (eot / EPS_OX + debye / EPS_SI)


def read_flatband_voltage(phi, chi, gap, dop, eot, qf):
    """Locate flat band on the C-V curve by its capacitance alone."""
    target = flatband_capacitance(dop, eot)

    def excess(v):
        return capacitance(v, phi, chi, gap, dop, eot, qf) - target
    volts = np.linspace(-1.5, 1.5, 31)
    sign = np.sign([excess(v) for v in volts])
    wanted = -2 if dop < 0 else 2          # side next to accumulation
    k = np.where(np.diff(sign) == wanted)[0][0]
    return brentq(excess, volts[k], volts[k + 1], xtol=1e-8)


def threshold_numeric(phi, chi, gap, dop, eot, qf):
    """Gate voltage at which surface minority density equals the doping."""
    def log_ratio(v):
        ec = solve_stack(v, phi, chi, gap, dop, eot, qf)[0]
        if dop < 0:
            return np.log(NC / -dop) - ec / KT
        return np.log(NV / dop) + (ec - gap) / KT
    return brentq(log_ratio, -1.5, 1.5, xtol=1e-8)


def threshold_parts(dop, eot, gap, temp=T0):
    kt, scale = KB * temp, (temp / T0) ** 3
    bend = gap + kt * np.log(dop ** 2 / (NC * NV * scale))
    return bend, np.sqrt(2 * EPS_SI * abs(dop) * bend) * eot / EPS_OX


def threshold_formula(phi, chi, gap, dop, eot, qf, temp=T0):
    bend, drop = threshold_parts(dop, eot, gap, temp)
    side = 1 if dop < 0 else -1
    return (phi - bulk_work_function(chi, gap, dop, temp)
            - qf * eot / EPS_OX + side * (bend + drop))


# Virtual wafers: (name, hidden phi, body sign, charge sheet in cm^-2)
CHI_HIDDEN = 4.10
GATES = [("A", 4.30, -1, 2e11), ("B", 4.60, -1, 1e11), ("C", 4.90, 1, 2e11)]
N_CAP, N_FET = 1e17 * CM3, 5e17 * CM3
EOTS = np.array([2.0, 4.0, 6.0, 8.0])
T_SIO2, T_HFO2, K_HFO2 = 0.9, 3.0, 19.5
EOT_FET = T_SIO2 + T_HFO2 * 3.9 / K_HFO2
CHI_1, CHI_2 = 4.05, 4.15
DELTA = CHI_2 - CHI_1

print(f"Temperature {T0:.0f} K, kT = {KT*1e3:.2f} meV, gap = {GAP:.2f} eV")
print(f"Nc = {NC/CM3:.2e} cm^-3, Nv = {NV/CM3:.2e} cm^-3")
print("Relative permittivity: silicon 11.7, SiO2 3.9, HfO2", K_HFO2)
print(f"Doping: capacitors {N_CAP/CM3:.1e}, transistors {N_FET/CM3:.1e} cm^-3")
print("Capacitor EOTs (nm):", EOTS)
print(f"Transistor: {T_SIO2} nm SiO2 + {T_HFO2} nm HfO2, EOT = {EOT_FET:.2f} nm")
print(f"Assumed affinities: {CHI_1:.2f} and {CHI_2:.2f} eV; "
      f"hidden affinity of virtual wafers {CHI_HIDDEN:.2f} eV")
for label, d in (("p", -N_CAP), ("n", N_CAP)):
    print(f"{label}-type capacitor body: phi_s - chi = "
          f"{bulk_work_function(0, GAP, d):.4f} eV")
print(f"Flat-band capacitance at EOT 2 nm = "
      f"{flatband_capacitance(N_CAP, 2.0)*TO_UF:.3f} uF/cm^2")

# A common shift leaves the C-V curve alone; a shift of phi alone does not
volts = np.linspace(-1.4, 1.0, 13)


def curve(phi, chi):
    return np.array([capacitance(v, phi, chi, GAP, -N_CAP, 4.0, 2e-3)
                     for v in volts])


base = curve(4.30, 4.10)
common = np.max(np.abs(curve(4.40, 4.20) / base - 1))
single = np.max(np.abs(curve(4.40, 4.10) / base - 1))
assert common < 1e-6 and single > 0.03
print(f"Largest C change, phi and chi both +0.10 eV: below 1e-6 "
      f"({common < 1e-6}); phi alone +0.10 eV: {100*single:.0f} %")


def fit_cv_model(data, chi, gap, dop, start):
    """Fit phi and qf of the full C-V model to measured (V, EOT, C) points."""
    def misfit(par):
        return [capacitance(v, par[0], chi, gap, dop, t, par[1] * 1e-3) / c - 1
                for v, t, c in data]
    fit = least_squares(misfit, [start, 0.0], diff_step=1e-4,
                        xtol=1e-10, ftol=1e-14, gtol=1e-12)
    assert np.max(np.abs(fit.fun)) < 1e-4
    return fit.x[0], fit.x[1] * 1e-3


for name, phi_hidden, body, sheet in GATES:
    dop, fet, qf = body * N_CAP, body * N_FET, sheet * CM2
    hidden = (phi_hidden, CHI_HIDDEN, GAP, dop)
    vfb = np.array([read_flatband_voltage(*hidden, t, qf) for t in EOTS])
    slope, intercept = np.polyfit(EOTS, vfb, 1)
    qf_read = -slope * EPS_OX
    barrier = intercept + bulk_work_function(0, GAP, dop)
    assert abs(barrier - (phi_hidden - CHI_HIDDEN)) < 1e-3
    assert abs(qf_read / qf - 1) < 0.02
    data = [(v + dv, t, capacitance(v + dv, *hidden, t, qf))
            for v, t in ((vfb[0], EOTS[0]), (vfb[-1], EOTS[-1]))
            for dv in (-0.15, 0.0, 0.15)]
    ewf, fits, vt = [], [], []
    for chi in (CHI_1, CHI_2):
        ewf.append(intercept + bulk_work_function(chi, GAP, dop))
        fits.append(fit_cv_model(data, chi, GAP, dop, ewf[-1] + 0.06))
        assert abs(fits[-1][0] - ewf[-1]) < 1e-3
        vt.append(threshold_numeric(fits[-1][0], chi, GAP, fet,
                                    EOT_FET, fits[-1][1]))
        closed = threshold_formula(ewf[-1], chi, GAP, fet, EOT_FET, qf_read)
        assert abs(closed - vt[-1]) < 2e-3
    vt_device = threshold_numeric(phi_hidden, CHI_HIDDEN, GAP, fet, EOT_FET, qf)
    assert abs(fits[1][0] - fits[0][0] - DELTA) < 1e-4
    assert abs(vt[1] - vt[0]) < 1e-4 and abs(vt[0] - vt_device) < 1e-3
    # extraction with one affinity, prediction with the other
    vt_mixed = threshold_numeric(fits[0][0], CHI_2, GAP, fet, EOT_FET, fits[0][1])
    assert abs(vt_mixed - vt[0] + DELTA) < 1e-3
    # affinity raised with the valence edge held fixed: the gap shrinks
    small = GAP - DELTA
    phi_gap, qf_gap = fit_cv_model(data, CHI_2, small, dop, fits[0][0] + 0.03)
    vt_gap = threshold_numeric(phi_gap, CHI_2, small, fet, EOT_FET, qf_gap)
    expected = 0.0 if body < 0 else DELTA
    assert abs(phi_gap - fits[0][0] - expected) < 1e-3
    assert abs(vt_gap - vt[0]) > 0.05
    kind = "p" if body < 0 else "n"
    print(f"Gate {name} ({kind}-type body): V_FB (V) =", np.round(vfb, 4))
    print(f"  intercept = {intercept:.4f} V, Q_f/q = {qf_read/CM2:.2e} cm^-2, "
          f"phi - chi = {barrier:.3f} eV")
    print(f"  phi = {ewf[0]:.3f} eV (chi {CHI_1}), {ewf[1]:.3f} eV (chi {CHI_2})")
    print(f"  V_T = {vt[0]:.3f} V (chi {CHI_1}), {vt[1]:.3f} V (chi {CHI_2}), "
          f"virtual device {vt_device:.3f} V")
    print(f"  mixed: phi from {CHI_1}, V_T with {CHI_2}: {vt_mixed:.3f} V")
    print(f"  fixed valence edge, gap {small:.2f} eV: phi = {phi_gap:.3f} eV, "
          f"V_T = {vt_gap:.3f} V")
    if name == "A":
        bend, drop = threshold_parts(fet, EOT_FET, GAP)
        print(f"  V_T terms: phi - phi_s = "
              f"{ewf[0]-bulk_work_function(CHI_1, GAP, fet):.4f} V, "
              f"-Q_f/C_ox = {-qf_read*EOT_FET/EPS_OX:.4f} V")
        print(f"  2 phi_F = {bend:.4f} V, depletion drop = {drop:.4f} V")
        keep = (ewf[0], CHI_1, GAP, fet, EOT_FET, qf_read)

# Sizes of neglected effects for the gate A transistor
bend, drop = threshold_parts(-N_FET, EOT_FET, GAP)
cox = EPS_OX / EOT_FET
field = drop * cox / EPS_SI                       # V/nm at the silicon surface
width = np.sqrt(2 * EPS_SI * bend / N_FET)
HB = sc.hbar ** 2 / (sc.m_e * sc.e) * 1e18        # hbar^2/m0 in eV nm^2
ML, MT = 0.92, 0.19
zeros = -ai_zeros(40)[0]
sheet_quantum = 0.0
for valleys, m_normal, m_plane in ((2, ML, MT), (4, MT, np.sqrt(ML * MT))):
    levels = zeros * (HB * field ** 2 / (2 * m_normal)) ** (1 / 3)
    sheet_quantum += (valleys * m_plane * KT / (np.pi * HB)
                      * np.exp(-levels / KT).sum())
nc_masses = 12 * (KT / (2 * np.pi * HB)) ** 1.5 * np.sqrt(ML * MT ** 2)
sheet_classical = nc_masses * KT / field
extra_bend = KT * np.log(sheet_classical / sheet_quantum)
quantum_shift = extra_bend * (1 + EPS_SI / width / cox)
ground = zeros[0] * (HB * field ** 2 / (2 * ML)) ** (1 / 3)
print("Neglected effects, gate A transistor (rough):")
print(f"  surface field {field*10:.2f} MV/cm, lowest level {ground*1e3:.0f} meV, "
      f"quantum shift of V_T {quantum_shift*1e3:.0f} mV")
degeneracy = KT * N_FET / NV / 2 ** 1.5
print(f"  degeneracy shift of bulk Fermi level {degeneracy*1e3:.2f} meV")
logn = np.log(N_FET / (1e17 * CM3))
narrowing = 9e-3 * (logn + np.sqrt(logn ** 2 + 0.5))  # Slotboom-de Graaff
print(f"  gap narrowing by doping {narrowing*1e3:.0f} meV")
trap_density = 1e11 * CM2                         # per eV
print(f"  traps of {trap_density/CM2:.0e} cm^-2 eV^-1: V_T shift up to "
      f"{trap_density*bend/cox*1e3:.0f} mV")
oxide_field = (EPS_SI * field - keep[5]) / EPS_OX
print(f"  SiO2 field at threshold {oxide_field*10:.2f} MV/cm")
barriers = ((T_SIO2, 3.1, 0.5), (T_HFO2, 1.5, 0.2))  # nm, eV, mass
exponent = sum(2 * d * np.sqrt(2 * m * b / HB) for d, b, m in barriers)
attempts = ground * sc.e / sc.h
leak = sc.e * (N_FET * KT / field / CM2) * attempts * np.exp(-exponent)
print(f"  barriers 3.1, 1.5 eV; masses 0.5, 0.2: tunnel current at threshold "
      f"{leak:.0e} A/cm^2")
hot = 375.0


def varshni(temp):
    return -4.73e-4 * temp ** 2 / (temp + 636)


gap_hot = GAP + varshni(hot) - varshni(T0)
change = (threshold_formula(keep[0], keep[1], gap_hot, *keep[3:], temp=hot)
          - threshold_formula(*keep))
print(f"  use at {hot:.0f} K (gap {gap_hot:.3f} eV, phi and chi fixed): "
      f"V_T change {change*1e3:.0f} mV")
print("all good")
```

Output:

```
Temperature 300 K, kT = 25.85 meV, gap = 1.12 eV
Nc = 2.80e+19 cm^-3, Nv = 2.60e+19 cm^-3
Relative permittivity: silicon 11.7, SiO2 3.9, HfO2 19.5
Doping: capacitors 1.0e+17, transistors 5.0e+17 cm^-3
Capacitor EOTs (nm): [2. 4. 6. 8.]
Transistor: 0.9 nm SiO2 + 3.0 nm HfO2, EOT = 1.50 nm
Assumed affinities: 4.05 and 4.15 eV; hidden affinity of virtual wafers 4.10 eV
p-type capacitor body: phi_s - chi = 0.9762 eV
n-type capacitor body: phi_s - chi = 0.1457 eV
Flat-band capacitance at EOT 2 nm = 0.547 uF/cm^2
Largest C change, phi and chi both +0.10 eV: below 1e-6 (True); phi alone +0.10 eV: 35 %
Gate A (p-type body): V_FB (V) = [-0.7948 -0.8134 -0.8319 -0.8505]
  intercept = -0.7762 V, Q_f/q = 2.00e+11 cm^-2, phi - chi = 0.200 eV
  phi = 4.250 eV (chi 4.05), 4.350 eV (chi 4.15)
  V_T = 0.251 V (chi 4.05), 0.251 V (chi 4.15), virtual device 0.251 V
  mixed: phi from 4.05, V_T with 4.15: 0.151 V
  fixed valence edge, gap 1.02 eV: phi = 4.250 eV, V_T = 0.142 V
  V_T terms: phi - phi_s = -0.8179 V, -Q_f/C_ox = -0.0139 V
  2 phi_F = 0.9138 V, depletion drop = 0.1692 V
Gate B (p-type body): V_FB (V) = [-0.4855 -0.4948 -0.5041 -0.5134]
  intercept = -0.4762 V, Q_f/q = 1.00e+11 cm^-2, phi - chi = 0.500 eV
  phi = 4.550 eV (chi 4.05), 4.650 eV (chi 4.15)
  V_T = 0.558 V (chi 4.05), 0.558 V (chi 4.15), virtual device 0.558 V
  mixed: phi from 4.05, V_T with 4.15: 0.458 V
  fixed valence edge, gap 1.02 eV: phi = 4.550 eV, V_T = 0.449 V
Gate C (n-type body): V_FB (V) = [0.6358 0.6172 0.5986 0.5801]
  intercept = 0.6543 V, Q_f/q = 2.00e+11 cm^-2, phi - chi = 0.800 eV
  phi = 4.850 eV (chi 4.05), 4.950 eV (chi 4.15)
  V_T = -0.401 V (chi 4.05), -0.401 V (chi 4.15), virtual device -0.401 V
  mixed: phi from 4.05, V_T with 4.15: -0.501 V
  fixed valence edge, gap 1.02 eV: phi = 4.950 eV, V_T = -0.291 V
Neglected effects, gate A transistor (rough):
  surface field 0.38 MV/cm, lowest level 91 meV, quantum shift of V_T 66 mV
  degeneracy shift of bulk Fermi level 0.18 meV
  gap narrowing by doping 30 meV
  traps of 1e+11 cm^-2 eV^-1: V_T shift up to 6 mV
  SiO2 field at threshold 1.04 MV/cm
  barriers 3.1, 1.5 eV; masses 0.5, 0.2: tunnel current at threshold 6e-08 A/cm^2
  use at 375 K (gap 1.100 eV, phi and chi fixed): V_T change -46 mV
all good
```
